# Fermi-Dirac statistics in planar thermionic emission over a contact barrier: test program

```python
"""Planar thermionic emission with Fermi-Dirac statistics.

Result under test (atomic units, T is an energy):
    J = M T^2/(2 pi^2) * [-Li2(-z)],   z = exp(-barrier/T),
    J/J_Boltzmann = 1 - z/4 + z^2/9 - ...
barrier: top of the band edge above the emitter's Fermi level
M: sum over valleys of sqrt(product of the two in-plane masses)
u: barrier/T.  Unit transmission above the top, none below it.
The example is a model silicide contact on (001) n-type silicon.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

mp.mp.dps = 30
pi = np.pi
PC = sc.physical_constants
HARTREE_EV = PC["Hartree energy in eV"][0]
BOHR = PC["atomic unit of length"][0]
TIME = PC["atomic unit of time"][0]
VELOCITY = PC["atomic unit of velocity"][0]
FIELD = PC["atomic unit of electric field"][0]
K_EV = sc.k / sc.e
CURRENT_CM2 = sc.e / (TIME * BOHR**2) * 1e-4   # A/cm^2 per atomic unit


def dilog_factor(u):
    """-Li2(-exp(-u)) in high precision."""
    return -mp.re(mp.polylog(2, -mp.exp(-mp.mpf(u))))


def relative_correction(u):
    """Fermi-Dirac current over Boltzmann current, minus one."""
    return float(dilog_factor(u) / mp.exp(-mp.mpf(u)) - 1)


# ---------- direct sums over k space, from the definition ----------
nodes, weights = np.polynomial.legendre.leggauss(80)
nodes, weights = 0.5 * (nodes + 1), 0.5 * weights
X, Y, Z = np.meshgrid(nodes, nodes, nodes, indexing="ij")
W3 = (weights[:, None, None] * weights[None, :, None]
      * weights[None, None, :])


def k_sum(occupation, masses, T, u, flux=True):
    """One-way flux (or density) at the barrier plane for one valley."""
    kmax = np.sqrt(2 * np.array(masses) * 40 * T)
    energy = u + 40 * (X**2 + Y**2 + Z**2)      # above Fermi level, over T
    factor = kmax[0] * X / masses[0] if flux else 2.0
    total = np.sum(W3 * factor * occupation(energy)) * np.prod(kmax)
    return 2 * 4 * total / (2 * pi)**3


def fermi(e):
    return 1 / (np.exp(e) + 1)


def boltzmann(e):
    return np.exp(-e)


test_masses = (0.9, 0.2, 0.5)
test_T = 0.001
prefactor = np.sqrt(test_masses[1] * test_masses[2]) * test_T**2 / (2*pi**2)
for u in (-3.0, 0.0, 0.5, 2.0, 6.0):
    direct = k_sum(fermi, test_masses, test_T, u)
    assert abs(direct / (prefactor * float(dilog_factor(u))) - 1) < 1e-8

# the normal mass must drop out
other = k_sum(fermi, (0.3, 0.2, 0.5), test_T, 1.0)
assert abs(other / k_sum(fermi, test_masses, test_T, 1.0) - 1) < 1e-8

# leading coefficient; the difference of occupations avoids cancellation
u = 12.0
difference = k_sum(lambda e: -np.exp(-e) * fermi(e), test_masses, test_T, u)
classical = k_sum(boltzmann, test_masses, test_T, u)
leading_coefficient = difference / classical / np.exp(-u)
assert abs(leading_coefficient + 0.25) < 2e-6

# alternating-series bounds
for u in (0.0, 0.5, 1.0, 2.0, 4.0):
    z = np.exp(-u)
    ratio = (k_sum(fermi, test_masses, test_T, u)
             / k_sum(boltzmann, test_masses, test_T, u))
    assert 1 - z / 4 < ratio < 1 - z / 4 + z**2 / 9

# second term of the Fermi function: Boltzmann gas at half temperature
u = 1.3
second = k_sum(lambda e: np.exp(-2 * e), test_masses, test_T, u)
half_T = k_sum(boltzmann, test_masses, test_T / 2, 2 * u)
assert abs(second / half_T - 1) < 1e-8
assert abs(second / (prefactor * np.exp(-2 * u) / 4) - 1) < 1e-8

# integral over the plane of the interface
ka = np.sqrt(2 * 0.2 * 40 * test_T)
kb = np.sqrt(2 * 0.5 * 40 * test_T)
A2, B2 = np.meshgrid(nodes, nodes, indexing="ij")
plane = 4 * ka * kb * np.sum(np.outer(weights, weights)
                             * fermi(0.7 + 40 * (A2**2 + B2**2)))
plane_formula = 2*pi*np.sqrt(0.2*0.5)*test_T*np.log1p(np.exp(-0.7))
assert abs(plane / plane_formula - 1) < 1e-8

# free-electron Richardson constant by SI and by atomic units
richardson_si = sc.e * sc.m_e * sc.k**2 / (2*pi**2*sc.hbar**3) * 1e-4
richardson_au = (K_EV / HARTREE_EV)**2 / (2*pi**2) * CURRENT_CM2
assert abs(richardson_si / richardson_au - 1) < 1e-7

# ---------- example: rough typical inputs ----------
temperature = 300.0
barrier_ev = 0.30
m_long, m_trans = 0.98, 0.19
epsilon = 11.7
donors_cm3 = 1e16
mobility_cm2 = 1000.0
metal_depth_ev = 8.0

kT_ev = K_EV * temperature
T = kT_ev / HARTREE_EV
# each entry: normal mass, summed in-plane mass factor
valleys = ((m_long, 2 * m_trans), (m_trans, 4*np.sqrt(m_long*m_trans)))
M = sum(v[1] for v in valleys)
scale = M * T**2 / (2 * pi**2)
u0 = barrier_ev / kT_ev
z0 = np.exp(-u0)
J_boltz = scale * z0 * CURRENT_CM2
six_valley = (2*k_sum(fermi, (m_long, m_trans, m_trans), T, u0)
              + 4*k_sum(fermi, (m_trans, m_long, m_trans), T, u0))
J_fermi = scale * float(dilog_factor(u0)) * CURRENT_CM2
assert abs(six_valley * CURRENT_CM2 / J_fermi - 1) < 1e-8

onset_u = brentq(lambda v: relative_correction(v) + 0.01, 1, 8)
onset_estimate = np.log(25.0)
assert abs(onset_u - onset_estimate) < 0.03

# ---------- depletion layer ----------
Nc = 12 * (m_long * m_trans**2)**0.5 * (T / (2*pi))**1.5
density_direct = 6 * k_sum(boltzmann, (m_long, m_trans, m_trans),
                           T, 0.0, flux=False)
assert abs(density_direct / Nc - 1) < 1e-8
donors = donors_cm3 * 1e6 * BOHR**3
bulk_gap = T * np.log(Nc / donors)
bending = barrier_ev / HARTREE_EV - bulk_gap
assert bending > 0
width = np.sqrt(epsilon * bending / (2 * pi * donors))
field = 2 * bending / width
charge_moment = quad(lambda x: 4*pi*donors/epsilon*x, 0, width)[0]
assert abs(charge_moment / bending - 1) < 1e-9

# image force
lowering = np.sqrt(field / epsilon)
x_guess = np.sqrt(1 / (4 * epsilon * field))
image = minimize_scalar(lambda x: 1/(4*epsilon*x) + field*x,
                        bounds=(x_guess/10, x_guess*10), method="bounded")
assert abs(image.fun / lowering - 1) < 1e-6
image_factor = np.exp(lowering / T)


# tunnelling through the parabola, WKB
def wkb_exponent(depth, mass):
    a2 = 1 - depth / bending
    shape = np.sqrt(1 - a2) - a2 * np.arccosh(1 / np.sqrt(a2))
    return np.sqrt(2 * mass * bending) * width * shape


depth = 0.4 * bending
turning = width * (1 - np.sqrt(1 - depth / bending))


def decay(s):
    x = turning * (1 - s**2)
    above = bending * (1 - x / width)**2 - (bending - depth)
    return 2*turning*s*2*np.sqrt(2*m_trans*max(above, 0.0))


assert abs(quad(decay, 0, 1)[0] / wkb_exponent(depth, m_trans) - 1) < 1e-7
tunnel_extra = sum(
    weight / M * quad(lambda y: np.exp(y - wkb_exponent(y*T, mass)),
                      0, bending / T, limit=200)[0]
    for mass, weight in valleys)


# reflection at an abrupt step between semiconductor and metal
def step_transmission(w, mass):
    v1 = np.sqrt(2 * w * T / mass)
    v2 = np.sqrt(2 * (metal_depth_ev / HARTREE_EV + w * T))
    return 4 * v1 * v2 / (v1 + v2)**2


v_in = np.sqrt(2 * T / m_trans)
v_out = np.sqrt(2 * (metal_depth_ev / HARTREE_EV + T))
# continuity of the wave and of its derivative over mass
r_amp, t_amp = np.linalg.solve([[-1, 1], [v_in, v_out]], [1, v_in])
assert abs(v_out/v_in*t_amp**2 - step_transmission(1.0, m_trans)) < 1e-12
assert abs(r_amp**2 + v_out/v_in*t_amp**2 - 1) < 1e-12


def transmitted(spectrum):
    return sum(
        weight / M * quad(lambda s: 2*s*step_transmission(s*s, mass)
                          * spectrum(s*s), 0, 7,
                          epsabs=1e-13, epsrel=1e-12, limit=200)[0]
        for mass, weight in valleys)


step_factor = transmitted(lambda w: np.exp(-w))
step_coefficient = -0.5*transmitted(lambda w: np.exp(-2*w))/step_factor
z_test = np.exp(-9.0)
full = transmitted(lambda w: np.log1p(z_test*np.exp(-w))/z_test)
assert abs((full/step_factor - 1)/z_test - step_coefficient) < 1e-4

# drift and diffusion in series with emission
mobility = mobility_cm2 * 1e-4 * FIELD / VELOCITY
v_emission = scale / Nc
layer = quad(lambda s: np.exp(bending*((1-s)**2 - 1)/T), 0, 1)[0]
v_diffusion = mobility * T / (width * layer)
diffusion_factor = 1 / (1 + v_emission / v_diffusion)
# interface density is twice equilibrium, so the net flux is v_emission
solution = solve_ivp(
    lambda s, n: width*v_emission/(mobility*T) + n*2*bending/T*(1-s),
    (0, 1), [2.0], rtol=1e-10, atol=1e-12)
bias_factor = solution.y[0, -1] * np.exp(-bending / T)
net_over_ideal = 1 / (bias_factor - 1)
assert abs(net_over_ideal / diffusion_factor - 1) < 1e-6

barrier_error = np.expm1(0.001 / kT_ev)

# ---------- printed numbers ----------
print("INPUTS (rough typical or round values)")
print(f"temperature = {temperature:.0f} K")
print(f"barrier above Fermi level = {barrier_ev:.2f} eV")
print(f"longitudinal mass = {m_long:.2f} electron masses")
print(f"transverse mass = {m_trans:.2f} electron masses")
print(f"relative permittivity = {epsilon:.1f}")
print(f"donor density = {donors_cm3:.1e} cm^-3")
print(f"mobility = {mobility_cm2:.0f} cm^2/Vs")
print(f"metal band depth below barrier top = {metal_depth_ev:.1f} eV")
print("CURRENT")
print(f"kT = {kT_ev:.6f} eV")
print(f"barrier/kT = {u0:.4f}")
print(f"z = exp(-barrier/kT) = {z0:.4e}")
print(f"free-electron Richardson constant = {richardson_si:.3f} A/cm^2/K^2")
print(f"six-valley mass factor M = {M:.4f}")
print(f"six-valley Richardson constant = {M*richardson_si:.2f} A/cm^2/K^2")
print(f"one-way current, Boltzmann = {J_boltz:.2f} A/cm^2")
print(f"one-way current, Fermi-Dirac = {J_fermi:.2f} A/cm^2")
print(f"same, atomic units = {J_fermi/CURRENT_CM2:.4e}")
print(f"relative correction = {relative_correction(u0):.4e}")
print(f"leading coefficient from k-space sum = {leading_coefficient:.6f}")
print("BARRIER SCAN at the same temperature")
print("barrier eV | J Fermi A/cm^2 | relative corr. | -z/4")
for b in (0.30, 0.20, 0.10, 0.05, 0.00):
    ub = b / kT_ev
    Jb = scale * float(dilog_factor(ub)) * CURRENT_CM2
    print(f"{b:.2f} | {Jb:.4e} | {relative_correction(ub):.4e}"
          f" | {-np.exp(-ub)/4:.4e}")
print(f"barrier for 1 percent correction = {onset_u*kT_ev:.4f} eV")
print(f"same from z/4 alone = {onset_estimate*kT_ev:.4f} eV")
hot_u = barrier_ev / (K_EV * 400.0)
print(f"relative correction at 400 K, {barrier_ev:.2f} eV = "
      f"{relative_correction(hot_u):.4e}")
print("NEGLECTED EFFECTS, each taken alone")
print(f"effective density of states = {Nc/BOHR**3*1e-6:.3e} cm^-3")
print(f"bulk band edge above Fermi level = {bulk_gap*HARTREE_EV:.4f} eV")
print(f"band bending = {bending*HARTREE_EV:.4f} eV")
print(f"depletion width = {width*BOHR*1e9:.1f} nm")
print(f"largest field = {field*FIELD*1e-8:.4f} MV/cm")
print(f"image-force lowering = {lowering*HARTREE_EV:.4f} eV")
print(f"current factor from image force = {image_factor:.3f}")
print(f"current factor with WKB tunnelling = {1+tunnel_extra:.3f}")
print(f"current factor with abrupt-step reflection = {step_factor:.3f}")
print(f"coefficient of z with that reflection = {step_coefficient:.4f}")
print(f"emission velocity = {v_emission*VELOCITY*100:.3e} cm/s")
print(f"diffusion velocity = {v_diffusion*VELOCITY*100:.3e} cm/s")
print(f"net-current factor from diffusion = {diffusion_factor:.3f}")
print(f"current change for 1 meV lower barrier = {100*barrier_error:.2f} %")
print("no test failed")
```

Output:

```
INPUTS (rough typical or round values)
temperature = 300 K
barrier above Fermi level = 0.30 eV
longitudinal mass = 0.98 electron masses
transverse mass = 0.19 electron masses
relative permittivity = 11.7
donor density = 1.0e+16 cm^-3
mobility = 1000 cm^2/Vs
metal band depth below barrier top = 8.0 eV
CURRENT
kT = 0.025852 eV
barrier/kT = 11.6045
z = exp(-barrier/kT) = 9.1248e-06
free-electron Richardson constant = 120.173 A/cm^2/K^2
six-valley mass factor M = 2.1060
six-valley Richardson constant = 253.09 A/cm^2/K^2
one-way current, Boltzmann = 207.84 A/cm^2
one-way current, Fermi-Dirac = 207.84 A/cm^2
same, atomic units = 8.7871e-13
relative correction = -2.2812e-06
leading coefficient from k-space sum = -0.249999
BARRIER SCAN at the same temperature
barrier eV | J Fermi A/cm^2 | relative corr. | -z/4
0.30 | 2.0784e+02 | -2.2812e-06 | -2.2812e-06
0.20 | 9.9453e+03 | -1.0914e-04 | -1.0917e-04
0.10 | 4.7352e+05 | -5.1762e-03 | -5.2241e-03
0.05 | 3.1808e+06 | -3.3990e-02 | -3.6139e-02
0.00 | 1.8734e+07 | -1.7753e-01 | -2.5000e-01
barrier for 1 percent correction = 0.0828 eV
same from z/4 alone = 0.0832 eV
relative correction at 400 K, 0.30 eV = -4.1503e-05
NEGLECTED EFFECTS, each taken alone
effective density of states = 2.832e+19 cm^-3
bulk band edge above Fermi level = 0.2055 eV
band bending = 0.0945 eV
depletion width = 110.6 nm
largest field = 0.0171 MV/cm
image-force lowering = 0.0145 eV
current factor from image force = 1.753
current factor with WKB tunnelling = 1.262
current factor with abrupt-step reflection = 0.322
coefficient of z with that reflection = -0.1895
emission velocity = 5.020e+06 cm/s
diffusion velocity = 1.396e+07 cm/s
net-current factor from diffusion = 0.736
current change for 1 meV lower barrier = 3.94 %
no test failed
```
